\section*{Unit slope of the O to CO exchange boundary on RuO2(110)}

\section{Choosing a termination for the slab}

A calculation on RuO$_2$(110) in a mixture of oxygen and carbon monoxide starts with a decision: should the slab carry adsorbed O or adsorbed CO? The answer depends on both gas pressures, and it might seem that each pressure pair needs its own search. If the boundary between the two terminations has unit slope in the chemical potentials, one free-energy difference at the chosen temperature fixes the whole line. The remaining work is to make that difference accurate and to check that no third termination is more stable.

The (110) surface has two kinds of site that matter here. A bridge site lies between two Ru atoms, and a cus (coordinatively unsaturated) site lies on top of one. Each surface cell has one of each, and either may hold O, CO or nothing. A termination is written as bridge occupant/cus occupant, with V for an empty site.

The surface exchanges O with O$_2$ gas and CO with CO gas, but no CO$_2$ forms. This is constrained equilibrium. The potential of an oxygen atom is half that of an O$_2$ molecule. We measure both potentials from molecules in their lowest vibrational state, without rotation:
\begin{equation}
\mu_{\rm O}=\tfrac12E_{\rm O_2}+\Delta\mu_{\rm O},\qquad
\mu_{\rm CO}=E_{\rm CO}+\Delta\mu_{\rm CO}.
\label{ref}
\end{equation}
The constraint makes the two potentials independent. If CO$_2$ were also in equilibrium, then $\mu_{\rm CO}+\mu_{\rm O}=\mu_{\rm CO_2}$. At fixed temperature and CO$_2$ pressure, the accessible states would form a line of slope $-1$, not a plane in which a phase boundary can be drawn.

The claim is that, at fixed temperature, the boundary on which $n$ adsorbed O atoms are replaced by $n$ CO molecules is
\begin{equation}
\Delta\mu_{\rm CO}=\Delta\mu_{\rm O}+D,
\label{claim}
\end{equation}
with $D$ independent of the pressures.

\section{First derivation: equal surface free energies}

Let a slab with one surface of interest, of area $A$, contain $N_{\rm Ru}$ ruthenium atoms, $N_{\rm O}$ oxygen atoms outside CO, and $N_{\rm CO}$ CO molecules. Any contribution from the back face is common to all terminations. The surface free energy is the cost of making the slab from its reservoirs:
\begin{equation}
\gamma A=G-N_{\rm Ru}\mu_{\rm Ru}-N_{\rm O}\mu_{\rm O}-N_{\rm CO}\mu_{\rm CO}.
\end{equation}
Equilibrium with bulk oxide of free energy $g$ per formula unit requires $\mu_{\rm Ru}+2\mu_{\rm O}=g$. Eliminating $\mu_{\rm Ru}$ gives
\begin{align}
\gamma A&=G-N_{\rm Ru}(g-2\mu_{\rm O})-N_{\rm O}\mu_{\rm O}-N_{\rm CO}\mu_{\rm CO}\nonumber\\
&=G-N_{\rm Ru}g-X\mu_{\rm O}-N_{\rm CO}\mu_{\rm CO},
\label{gamma}
\end{align}
where $X=N_{\rm O}-2N_{\rm Ru}$ is the oxygen excess over bulk composition.

Take termination 1 with O on the exchanged sites and termination 2 with CO there. Their areas and Ru contents are equal, so
\begin{equation}
X_2-X_1=-n,\qquad N_{{\rm CO},2}-N_{{\rm CO},1}=n.
\end{equation}
Subtracting (\ref{gamma}) for termination 1 from that for termination 2 cancels $N_{\rm Ru}g$:
\begin{equation}
(\gamma_2-\gamma_1)A=G_2-G_1+n\mu_{\rm O}-n\mu_{\rm CO}.
\label{diff}
\end{equation}
The signs agree with the chemistry: raising $\mu_{\rm CO}$ lowers $\gamma_2$ relative to $\gamma_1$ and favours CO. At coexistence the left side vanishes, hence
\begin{equation}
\mu_{\rm CO}=\mu_{\rm O}+\frac{G_2-G_1}{n}.
\end{equation}
Inserting (\ref{ref}) gives (\ref{claim}) with
\begin{equation}
D=\frac{G_2-G_1}{n}+\tfrac12E_{\rm O_2}-E_{\rm CO}.
\end{equation}
At fixed temperature the solid's free energies do not follow the gas pressures, if the small mechanical work of the gas on the solid is neglected. Then $D$ is constant and the slope is one.

To read $D$ as a difference of binding energies, let $G_0$ be the free energy with the $n$ sites empty. With binding energies $E_i$ per adsorbate, negative for binding,
\begin{equation}
G_1=G_0+n\left(\tfrac12E_{\rm O_2}+E_{\rm O}^{\rm b}\right),\quad
G_2=G_0+n\left(E_{\rm CO}+E_{\rm CO}^{\rm b}\right).
\end{equation}
The gas energies cancel in $D$, leaving
\begin{equation}
D=E_{\rm CO}^{\rm b}-E_{\rm O}^{\rm b}.
\label{D}
\end{equation}

\subsection{Other exchanges}

For any two terminations of equal area and different CO content, setting the difference of (\ref{gamma}) to zero and differentiating at fixed temperature gives
\begin{equation}
0=-\Delta X\,d\mu_{\rm O}-\Delta N_{\rm CO}\,d\mu_{\rm CO},
\qquad
\frac{d\mu_{\rm CO}}{d\mu_{\rm O}}=-\frac{\Delta X}{\Delta N_{\rm CO}}.
\end{equation}
One-for-one exchange has $\Delta X=-\Delta N_{\rm CO}$ and slope 1. CO filling an empty site has $\Delta X=0$ and slope 0. Going from O/V to CO/CO loses one O and gains two CO, so the equality line has slope $1/2$. Unit slope thus expresses the exchange ratio and not the strength of either bond.

\subsection{Which equality lines are phase boundaries}

Equal $\gamma$ for two terminations is not enough; both must also lie below all others. Consider a model with additive site energies. The rough round values are $-2.4$ eV for O and $-1.6$ eV for CO on the bridge site, and $-1.0$ eV and $-1.3$ eV on the cus site. Each site takes the lowest of
\begin{equation}
0,\qquad E_{\rm O}^{\rm b}-\Delta\mu_{\rm O},\qquad E_{\rm CO}^{\rm b}-\Delta\mu_{\rm CO}.
\label{site}
\end{equation}
Equation (\ref{D}) gives $D=-1.3+1.0=-0.3$ eV for cus exchange and $D=-1.6+2.4=0.8$ eV for bridge exchange. These are two parallel lines. The cus line ends at $\Delta\mu_{\rm O}=-1.0$ eV: below that value the empty cus site beats adsorbed O, and the boundary continues horizontally at $\Delta\mu_{\rm CO}=-1.3$ eV.

Replacing both O atoms at once, O/O to CO/CO, also gives unit slope, with $D=(-0.3+0.8)/2=0.25$ eV. This line is hidden. On it, O/CO lies below O/O by
\begin{equation}
0.25-(-0.3)=0.55\ {\rm eV\ per\ cell},
\end{equation}
and hence equally far below CO/CO. Minimizing $\gamma$ over all nine terminations, with the boundaries located at $\Delta\mu_{\rm O}=-0.9$ and $-0.3$ eV, gave slope 1.000000 for both the cus and the bridge exchange. These points test the slope and are not all reachable in practice. With a bulk formation energy of $-3.2$ eV per RuO$_2$, the oxide loses O$_2$ below $\Delta\mu_{\rm O}=-1.6$ eV. Above that value the bridge line needs more than 30 bar of CO at 500 K, if adsorbate vibration is neglected.

\section{Second derivation: statistics of occupied sites}

The second route assigns probabilities to site occupations and does not compare macroscopic phases. For independent cus sites the three statistical weights are
\begin{equation}
1,\quad
a_{\rm O}=e^{-(E_{\rm O}^{\rm b}-\Delta\mu_{\rm O})/kT},\quad
a_{\rm CO}=e^{-(E_{\rm CO}^{\rm b}-\Delta\mu_{\rm CO})/kT}.
\end{equation}
Each coverage is its weight divided by $1+a_{\rm O}+a_{\rm CO}$. The denominator cancels in the ratio:
\begin{equation}
\frac{\theta_{\rm CO}}{\theta_{\rm O}}
=\exp\left[\frac{\Delta\mu_{\rm CO}-\Delta\mu_{\rm O}-D}{kT}\right].
\label{ratio}
\end{equation}
Equal coverage requires a zero exponent, which is (\ref{claim}). Vacancies do not disturb this result while the sites are independent. Every other fixed ratio $\theta_{\rm CO}/\theta_{\rm O}$ also lies on a line of unit slope.

\subsection{Interacting neighbours}

Now close a row of $M$ cus sites into a ring and fill every site. Let $e_i$ be the energy of an isolated adsorbate and $w_{ij}$ the repulsion between neighbours. Each adsorbate has two bond ends, so the bond numbers satisfy
\begin{equation}
2N_{\rm OO}+N_{\rm OC}=2N_{\rm O},\qquad
2N_{\rm CC}+N_{\rm OC}=2N_{\rm CO},
\end{equation}
where C in a bond label stands for CO. Eliminating $N_{\rm OO}$ and $N_{\rm CC}$ from the total energy yields
\begin{align}
H&=e_{\rm O}N_{\rm O}+e_{\rm CO}N_{\rm CO}
+w_{\rm OO}N_{\rm OO}+w_{\rm CC}N_{\rm CC}+w_{\rm OC}N_{\rm OC}\nonumber\\
&=(e_{\rm O}+w_{\rm OO})N_{\rm O}
+(e_{\rm CO}+w_{\rm CC})N_{\rm CO}+JN_{\rm OC},
\end{align}
with
\begin{equation}
J=w_{\rm OC}-\tfrac12(w_{\rm OO}+w_{\rm CC}).
\end{equation}
The brackets are the energies per adsorbate in full rows, so these are the $E_i^{\rm b}$ to use in (\ref{D}). Since $N_{\rm O}=M-N_{\rm CO}$, the reservoir term becomes
\begin{equation}
\Delta\mu_{\rm O}N_{\rm O}+\Delta\mu_{\rm CO}N_{\rm CO}
=M\Delta\mu_{\rm O}+(\Delta\mu_{\rm CO}-\Delta\mu_{\rm O})N_{\rm CO}.
\end{equation}
The first term is the same for every arrangement and drops out of the probabilities. The composition therefore depends on the difference of the potentials alone. When that difference equals $D$, swapping all O and CO leaves every probability unchanged, because $N_{\rm OC}$ is unchanged. The two coverages are then equal, and (\ref{claim}) follows again.

\subsection{The width of the boundary}

A row with short-range interactions has a smooth crossover at finite temperature. Define $h=(\Delta\mu_{\rm CO}-\Delta\mu_{\rm O}-D)/2kT$ and $b=e^{-J/kT}$. Apart from a common factor, the weights of neighbouring pairs form the matrix
\begin{equation}
\begin{pmatrix}e^h&b\\ b&e^{-h}\end{pmatrix},\qquad
\lambda=\cosh h+\sqrt{\sinh^2h+b^2},
\end{equation}
where $\lambda$ is its larger eigenvalue. For a long row the partition function is $\lambda^M$, and
\begin{equation}
\theta_{\rm CO}-\theta_{\rm O}=\frac{d\ln\lambda}{dh}
=\frac{\sinh h}{\sqrt{\sinh^2h+b^2}}.
\end{equation}
At 90\% CO this difference is 0.8, so $0.36\sinh^2h=0.64\,b^2$ and $\sinh h=\frac43b$. The 10\% point lies at $-h$. The distance between them in $\Delta\mu_{\rm CO}$, at fixed $\Delta\mu_{\rm O}$, is
\begin{equation}
W=4kT\,{\rm arcsinh}\left(\tfrac43e^{-J/kT}\right).
\end{equation}
At 500 K, $kT=0.0431$ eV, and $J=0$ gives $W=0.189$ eV. For rough repulsions $w_{\rm OO}=w_{\rm OC}=0.05$ eV and $w_{\rm CC}=0.10$ eV, $J=-0.025$ eV and $W=0.276$ eV. Unlike neighbours are favoured, which widens the crossover. Enumeration of all states of an eight-site ring, vacancies included, gives the same two widths to these digits.

Negative $J$ has a further consequence at zero temperature. Let $x=\Delta\mu_{\rm CO}-\Delta\mu_{\rm O}-D$. Relative to a full O row, the energy per site is $-x$ for a full CO row and $-x/2+J$ for an alternating row. Among filled rows, the alternating row is lowest for $2J<x<-2J$, a band 0.10 eV wide here. Close to the end of the cus line, rows with vacancies can lie lower still and remove the band. Both of its edges have unit slope, since each exchanges half the sites one for one. A search restricted to single-cell terminations would miss this band.

With vacancies and interactions together, the swap argument survives if $w_{\rm OO}=w_{\rm CC}$. For the present unequal values it is no longer exact, because a vacancy relieves different repulsions beside O and beside CO. In the ring the effect is small far from the end of the line: between 0.01 and 1 Torr O$_2$ the equal-coverage line has mean slope 1.002, and at 1 Torr the vacancy coverage is $3.5\times10^{-4}$. Near the end, where vacancies are common, it is not small: for a long row the mean slope between $10^{-7}$ and $10^{-5}$ Torr O$_2$ is about 1.2.

\section{The boundary in pressures at 500 K}

For an ideal gas, $\Delta\mu=kT\ln(p/P)$, where
\begin{equation}
P_i(T)=kT\left(\frac{2\pi m_ikT}{h_{\rm P}^2}\right)^{3/2}q_i
\end{equation}
contains the molecular mass $m_i$, Planck's constant $h_{\rm P}$ and the internal partition function $q_i$, measured from the same zero of energy as in (\ref{ref}). Half the molecular value applies to an oxygen atom. Substitution in (\ref{claim}) gives
\begin{equation}
kT\ln\frac{p_{\rm CO}}{P_{\rm CO}}
=\tfrac12kT\ln\frac{p_{\rm O_2}}{P_{\rm O_2}}+D,
\end{equation}
and therefore
\begin{equation}
p_{\rm CO}=P_{\rm CO}\left(\frac{p_{\rm O_2}}{P_{\rm O_2}}\right)^{1/2}e^{D/kT}.
\label{pressure}
\end{equation}
The unit slope in chemical potentials becomes a slope of $1/2$ in a plot of $\ln p_{\rm CO}$ against $\ln p_{\rm O_2}$, because one O$_2$ molecule supplies two atoms.

With rough bond lengths and vibrations, $P_{\rm O_2}=7.10\times10^{12}$ Torr and $P_{\rm CO}=2.77\times10^{12}$ Torr. These are reference constants, not physical pressures. For 1 Torr O$_2$,
\begin{align}
\Delta\mu_{\rm O}&=\tfrac12(0.04309)\ln\frac{1}{7.10\times10^{12}}=-0.638\ {\rm eV},\\
\Delta\mu_{\rm CO}&=-0.638-0.300=-0.938\ {\rm eV}.
\end{align}
Equation (\ref{pressure}) then gives about 980 Torr CO on the cus boundary. At 0.01 Torr O$_2$ it gives 98 Torr: a hundredfold change in oxygen moves the CO pressure tenfold. The line ends near $5\times10^{-8}$ Torr O$_2$, where $\Delta\mu_{\rm O}=-1.0$ eV.

An error of 0.1 eV in $D$ changes the CO pressure by $e^{0.1/0.0431}\approx10$. The slope is thus far more secure than the position.

\section{What each derivation assumes}

The first derivation compares given terminations of equal Ru content. It allows any interactions within them, because these are contained in $G_1$ and $G_2$, and it needs no lattice model. It yields a sharp line, and it says nothing about mixed arrangements unless they are added to the list. The bulk-oxide condition cancels for this exchange; it matters for terminations that differ in Ru content.

The second derivation assumes a fixed set of sites. It gives the composition on either side of the line and the width of the crossover. Its unit slope was shown for independent sites with vacancies and for interacting sites without them. Bulk oxide never enters, since the frame holding the sites is taken as fixed.

Both need a fixed temperature, equilibrium with each gas, and no reaction between the adsorbates. The effects of the first and last are estimated below.

\subsection{Fixed temperature}

The binding energies above omit thermal vibration of the adsorbates. With rough frequencies, including soft sideways modes of CO at 100 cm$^{-1}$, vibration changes $D$ by $-0.058$ eV at 300 K and $-0.142$ eV at 500 K. At 500 K this multiplies the boundary CO pressure by 0.037, from about 980 to 36 Torr. The slope at 500 K remains one, but points taken at different temperatures lie on different parallel lines and should not be joined.

\subsection{No reaction}

To estimate the effect of CO$_2$ formation on the cus sites, take a mean-field rate model with independent binding energies and no thermal vibration of the adsorbates. Let $k_{\rm O_2}$ and $k_{\rm CO}$ be impact rates per cell and per unit pressure, with every impact on empty sites sticking. Let $d_{\rm O}$ and $d_{\rm CO}$ be the desorption coefficients and $R$ the reaction coefficient. At equal coverages $\theta$ and vacancy coverage $\theta_{\rm V}$, the steady-state balances are
\begin{align}
2k_{\rm O_2}p_{\rm O_2}\theta_{\rm V}^2&=2d_{\rm O}\theta^2+R\theta^2,\\
k_{\rm CO}p_{\rm CO}\theta_{\rm V}&=d_{\rm CO}\theta+R\theta^2.
\end{align}
The factors of two count the atoms in O$_2$. With $s=\theta_{\rm V}/\theta$ and $2\theta+\theta_{\rm V}=1$,
\begin{equation}
s=\sqrt{\frac{2d_{\rm O}+R}{2k_{\rm O_2}p_{\rm O_2}}},\quad
\theta=\frac1{2+s},\quad
p_{\rm CO}=\frac{d_{\rm CO}+R\theta}{k_{\rm CO}s}.
\label{kinetic}
\end{equation}
For $R=0$, detailed balance fixes $d_{\rm O}=k_{\rm O_2}P_{\rm O_2}e^{2E_{\rm O}^{\rm b}/kT}$ and $d_{\rm CO}=k_{\rm CO}P_{\rm CO}e^{E_{\rm CO}^{\rm b}/kT}$, and (\ref{kinetic}) returns (\ref{pressure}).

With two neighbours per site and an attempt rate $kT/h_{\rm P}$, a rough barrier of 0.9 eV gives $R=(2kT/h_{\rm P})\,e^{-0.9\,{\rm eV}/kT}=1.8\times10^4$ s$^{-1}$, against $d_{\rm O}=0.027$ s$^{-1}$. Reaction, not desorption, then removes the oxygen. At 1 Torr O$_2$,
\begin{align}
s&=\sqrt{\frac{1.767\times10^4}{2(5.51\times10^5)}}=0.127,\qquad \theta=0.470,\\
p_{\rm CO}&=\frac{1.285\times10^5+0.083\times10^5}{(5.89\times10^5)(0.127)}\approx1.8\ {\rm Torr}.
\end{align}
The equal-coverage line has moved from 980 to 1.8 Torr, or by $-0.27$ eV in $\Delta\mu_{\rm CO}$. The reaction leaves many more vacancies, so much less CO is needed to balance its desorption.

The slope nevertheless stays at 1.009 between 0.01 and 1 Torr O$_2$. Equation (\ref{kinetic}) shows why: $1/s$ varies as $p_{\rm O_2}^{1/2}$, and the remaining factor $d_{\rm CO}+R\theta$ changes by about 2\%, because $d_{\rm CO}$ is much larger than $R\theta$ for these values. Within this model, a slope near one therefore does not prove constrained equilibrium. The closeness to one depends on the barrier, since 0.7 eV would give a mean slope of 1.44, and on the neglect of adsorbate vibration. Including the vibrations of the previous subsection at fixed $R$ lowers $d_{\rm CO}$ to $1.8\times10^3$ s$^{-1}$, below $R\theta$. The change of $\theta$ with pressure then shows: the mean slope becomes 1.15, and the CO pressure at 1 Torr O$_2$ becomes 0.14 Torr. The vibrational and kinetic shifts should not be added. At fixed $R$, stronger CO binding lowers $d_{\rm CO}$ in (\ref{kinetic}) but not the term $R\theta$, and the O binding hardly affects $s$ once $R\gg d_{\rm O}$.

\subsection{The real surface}

The parameters are meant to have the rough size of values for RuO$_2$(110); they are not a fit to it. Unit sticking of O$_2$ is an upper limit, and the CO excess on the unreacted boundary, about a thousandfold at 1 Torr O$_2$, is far from the 2:1 mixture that CO oxidation consumes. Real surfaces break the no-reaction assumption. In the mean-field model that moves the boundary pressure at 1 Torr O$_2$ by a factor of about 500 without adsorbate vibration and about 270 with it, in both cases more than the vibrational factor of 27; gas non-ideality, about 0.05 meV, is negligible. The factor of 500 and the slopes found with reaction are only rough guides, because the model ignores correlations between neighbours: each reaction leaves an adjacent pair of empty sites, ready for O$_2$. Rings of six to eight sites, solved exactly with the same rates, no adsorbate vibration and no diffusion, put the line at 14 to 9 Torr CO instead of 1.8 Torr, a factor near 100, with a slope near 1.1; these values still drift with ring size.

The oxide itself is also held by the constraint. On the boundary at 1 Torr O$_2$, with CO$_2$ at 1 Torr, forming CO$_2$ from the gases releases 2.65 eV. Loss of O$_2$ from RuO$_2$ to leave metal costs 1.93 eV, so reduction by two CO molecules changes the free energy by
\begin{equation}
1.93-2(2.65)=-3.37\ {\rm eV}.
\end{equation}
The oxide is stable against losing O$_2$ but not against reduction by CO. The unit-slope line with the equilibrium value of $D$ can guide the choice of slab when reduction is negligible and reaction is slow compared with every desorption step. Oxygen desorption is the slowest here, so (\ref{kinetic}) requires $R\ll2d_{\rm O}$, a condition that the present parameters violate by more than five orders of magnitude. Otherwise the coverages must come from rates. The program contains the parameters used here.

\section*{Values computed for the example and the checks}
\begin{verbatim}
T = 500 K, kT = 0.04309 eV, cell area = 0.1984 nm^2
bridge binding: O -2.4, CO -1.6 eV
cus binding: O -1.0, CO -1.3 eV
bulk formation energy = -3.2 eV per RuO2
stoichiometric surface energy = 7.0 eV/nm^2
D cus = -0.30 eV, D bridge = 0.80 eV
hidden double exchange: D = 0.25 eV
slope, cus exchange = 1.000000
slope, bridge exchange = 1.000000
slope, CO onto empty cus = 0.000000
slope, one O for two CO = 0.500000
gas bond lengths O2, CO, CO2 = 0.12, 0.11, 0.12 nm
P_O2(T) = 7.0963e+12 Torr, P_CO(T) = 2.7674e+12 Torr
O2 0.01 Torr: mu_O = -0.7367 eV, mu_CO = -1.0367 eV
  boundary CO pressure = 98.33 Torr
O2 1 Torr: mu_O = -0.6375 eV, mu_CO = -0.9375 eV
  boundary CO pressure = 983.30 Torr
CO pressure ratio = 10.0000
gamma at boundary, O2 1 Torr = 5.1728 eV/nm^2
line ends at mu_O = -1.000 eV, O2 = 4.92e-08 Torr
repulsions OO, COCO, OCO = 0.05, 0.1, 0.05 eV
ring: equal-coverage slope = 1.00216
ring: shift at 1 Torr O2 = -0.024 meV
ring: vacancy coverage at 1 Torr O2 = 3.54e-04
10-90% width, no interaction = 0.1893 eV
10-90% width, interacting = 0.2762 eV
adsorbed O modes = [600, 400, 400] cm^-1
adsorbed CO modes = [2000, 400, 300, 300, 100, 100] cm^-1
vibrational change of D at 300 K = -0.0583 eV
vibrational change of D at 500 K = -0.1420 eV
  CO pressure factor at 500 K = 0.0371
gas excluded volume = 40 cm^3/mol
gas non-ideality = 0.0543 meV
reaction barrier = 0.9 eV, R = 1.767e+04 /s
CO desorption = 1.285e+05 /s, O pair = 2.710e-02 /s
impacts per Torr: O2 5.510e+05, CO 5.890e+05 /s
reacting, O2 0.01 Torr: CO = 0.1795 Torr, vacant 0.3877
reacting, O2 1 Torr: CO = 1.8337 Torr, vacant 0.0595
reacting: slope = 1.0093, shift = -0.2708 eV
reacting: CO pressure factor = 1.865e-03
CO + 1/2 O2 -> CO2 energy = -2.9 eV, CO2 = 1 Torr
free energy of CO2 formation = -2.646 eV
RuO2 + 2CO -> Ru + 2CO2: -3.367 eV
RuO2 -> Ru + O2: 1.925 eV
\end{verbatim}
